# How ionicity cuts off the Peierls instability of a half-filled chain

The Peierls argument says that a half-filled chain dimerizes however stiff its springs are. Applied without change to the p-bonded chains of a chalcogenide such as GeTe, it would forbid an undistorted structure at any ionicity. The argument rests on a logarithm that diverges for equal atoms. Two different atoms make it finite, and a finite softening can lose to the springs. These notes find where it loses.

## 1. The chain and its bands

Take a ring of \(N\) sites, one orbital per site and one electron per site, with spin two. The temperature is zero, the ions are classical and the electrons do not interact. Site energies alternate as \(\pm\Delta\), so neighbours differ by \(2\Delta\). A bond lengthened by \(x_n\) has hopping amplitude \(-t_n\), with \(t_n=t-\alpha x_n\), and elastic energy \(Kx_n^2/2\). The length of the ring is fixed, so \(\sum_n x_n=0\) and any energy linear in \(x_n\) cancels; \(K\) is the stiffness about the uniform chain.

Dimerization means \(x_n=-(-1)^n x\), hence
\[
t_n=t\,[1+(-1)^n\delta],\qquad \delta=\frac{\alpha x}{t}.
\]
The elastic energy per site (one bond per site) is
\[
\tfrac12Kx^2=\tfrac12\kappa\delta^2,\qquad \kappa=\frac{Kt^2}{\alpha^2}.
\]

The cell has two sites. With phase \(\theta\) per site, its off-diagonal element is
\[
-t\left[(1+\delta)+(1-\delta)e^{-2i\theta}\right]=-2t\,e^{-i\theta}(\cos\theta+i\delta\sin\theta).
\]
The diagonal elements are \(\pm\Delta\), so the bands are \(\pm E\) with
\[
E^2=\Delta^2+4t^2(\cos^2\theta+\delta^2\sin^2\theta).
\]
There are \(N/2\) values of \(\theta\) between \(-\pi/2\) and \(\pi/2\), spaced by \(2\pi/N\). The lower band holds two electrons at each, which gives \(-2\,(N/2\pi)\int E\,d\theta\). Dividing by \(N\) and using the evenness of \(E\), the energy per site is
\[
e(\delta)=-\frac2\pi\int_0^{\pi/2}E\,d\theta+\frac{\kappa\delta^2}{2}.
\]

## 2. Simple case: equal atoms

Set \(\Delta=0\). Differentiating the electronic part gives
\[
\frac{de_{\rm el}}{d\delta}=-\frac{4t}{\pi}\,\delta\,J(\delta),\qquad
J=\int_0^{\pi/2}\frac{\sin^2\theta\,d\theta}{\sqrt{\cos^2\theta+\delta^2\sin^2\theta}} .
\]
For small \(\delta\) the integrand is large near \(\theta=\pi/2\), where the undistorted bands touch. With \(s=\cos\theta\), so that \(\sin^2\theta\,d\theta\to\sqrt{1-s^2}\,ds\), the square root becomes \(\sqrt{\delta^2+(1-\delta^2)s^2}\). To leading order this is \(\sqrt{\delta^2+s^2}\). It is therefore enough to study
\[
F(\eta)=\int_0^1\frac{\sqrt{1-s^2}}{\sqrt{\eta^2+s^2}}\,ds
\]
for small \(\eta\). Write \(\sqrt{1-s^2}=1-(1-\sqrt{1-s^2})\). The first part gives \(\operatorname{arsinh}(1/\eta)\to\ln(2/\eta)\). The second part stays finite at \(\eta=0\). With \(s=\sin\varphi\),
\[
\int_0^1\frac{1-\sqrt{1-s^2}}{s}\,ds=\int_0^{\pi/2}\tan\frac\varphi2\cos\varphi\,d\varphi
=\int_0^{\pi/2}\left(\sin\varphi-\tan\frac\varphi2\right)d\varphi=1-\ln2 ,
\]
where \(\cos\varphi=2\cos^2(\varphi/2)-1\) was used. Subtracting,
\[
F(\eta)\to\ln\frac4\eta-1 .
\]
So \(J\to\ln(4/\delta)-1\). Integration over \(\delta\), with \(\int\delta\ln(4/\delta)\,d\delta=\tfrac12\delta^2\ln(4/\delta)+\tfrac14\delta^2\), gives
\[
e_{\rm el}(\delta)-e_{\rm el}(0)\simeq-\frac{2t}{\pi}\,\delta^2\left[\ln\frac4\delta-\frac12\right].
\]
For small enough \(\delta\) this gain exceeds \(\kappa\delta^2/2\) for any finite \(\kappa\). That is the Peierls instability, and \(\delta\) itself is what cuts off its logarithm.

## 3. Different atoms: the cutoff

Now let \(\Delta>0\) and define \(\eta=\Delta/2t\). The bands no longer touch, so \(E\) can be expanded in \(\delta^2\) at every \(\theta\):
\[
E\simeq E_0+\frac{2t^2\delta^2\sin^2\theta}{E_0},\qquad E_0=2t\sqrt{\eta^2+\cos^2\theta}.
\]
Inserting this in \(e(\delta)\) gives
\[
e(\delta)-e(0)\simeq\frac{\delta^2}{2}\left[\kappa-\frac{4t}{\pi}F(\eta)\right],\qquad
F(\eta)=\int_0^{\pi/2}\frac{\sin^2\theta\,d\theta}{\sqrt{\eta^2+\cos^2\theta}} .
\]
This is the same \(F\) as in section 2, as \(s=\cos\theta\) shows. Its argument is now the fixed ionicity \(\eta\) instead of the vanishing distortion. The logarithm stops at \(\ln(4/\eta)\), and the softening is finite.

A closed form follows from \(\eta^2+\cos^2\theta=(1+\eta^2)(1-m\sin^2\theta)\) with \(m=1/(1+\eta^2)\). Writing \(\sin^2\theta=[1-(1-m\sin^2\theta)]/m\) splits the integral into the complete elliptic integrals of parameter \(m\), \(\mathcal K=\int_0^{\pi/2}(1-m\sin^2\theta)^{-1/2}d\theta\) and \(\mathcal E=\int_0^{\pi/2}(1-m\sin^2\theta)^{1/2}d\theta\):
\[
F(\eta)=\frac{\mathcal K(m)-\mathcal E(m)}{m\sqrt{1+\eta^2}}=\sqrt{1+\eta^2}\,[\mathcal K(m)-\mathcal E(m)].
\]

For \(t=2\) eV, \(F\) is 6.378 at \(\Delta=0.01\) eV, 4.076 at 0.1 eV and 1.816 at 1 eV. The form \(\ln(4/\eta)-1\) gives 6.378, 4.075 and 1.773, so it is good while \(\Delta\ll2t\).

## 4. The critical ionicity

Infinitesimal dimerization lowers the energy when \((4t/\pi)F(\eta)>\kappa\). The threshold is
\[
F(\eta_c)=\frac1\lambda,\qquad \lambda=\frac{4t}{\pi\kappa}=\frac{4\alpha^2}{\pi Kt},\qquad \Delta_c=2t\eta_c .
\]
The integrand of \(F\) falls with \(\eta\) at each \(\theta\). \(F\) diverges as \(\eta\to0\), and \(F\le(1/\eta)\int_0^1\sqrt{1-s^2}\,ds=\pi/4\eta\) vanishes as \(\eta\to\infty\). There is thus one root for each \(\lambda>0\), with instability below it and stability above.

**Weak coupling, \(\lambda\ll1\).** The logarithmic form gives \(\ln(4/\eta_c)=1+1/\lambda\), so
\[
\Delta_c\simeq 8t\,e^{-1-1/\lambda}.
\]
Stiff springs leave an exponentially small window of ionicity in which the chain distorts.

**Strong coupling, \(\lambda\gg1\).** Here \(\eta_c\gg1\) and \(F\to\pi/4\eta\), so \(\eta_c\to\pi\lambda/4\) and
\[
\Delta_c\to\frac{2t^2}{\kappa}=\frac{2\alpha^2}{K}.
\]
Perturbation theory confirms this without bands. Both electrons sit on each low site, and each gains \(t_n^2/2\Delta\) through each adjoining bond, or \(t_n^2/\Delta\) per bond for the pair. Averaging over \(t_n=t(1\pm\delta)\) gives \(-t^2(1+\delta^2)/\Delta\) per site. This balances \(\kappa\delta^2/2\) at \(\Delta=2t^2/\kappa\). In this limit each bond gains energy separately, so to this order all bond patterns soften together and dimerization has no special role.

## 5. Could a finite distortion still win?

A positive curvature at \(\delta=0\) does not by itself exclude a lower minimum further out. Let \(y=\delta^2\). At each \(\theta\) the electronic energy has the form \(-\sqrt{A+By}\), with second derivative \(B^2/4(A+By)^{3/2}\ge0\), and the elastic energy is linear in \(y\). Hence \(e\) is convex in \(y\). If its slope at \(y=0\) is not negative, \(e\) rises for all larger \(\delta\). For linear hopping and harmonic springs the local threshold is therefore also the threshold for dimerization of any size, and the distortion starts continuously.

This was tested with \(\kappa=4.5\) eV and \(t=2\) eV by diagonalizing a 240-site ring for \(\delta\) from 0 to 1 in steps of 0.02. At \(0.97\,\Delta_c\) the lowest energy lies at nonzero \(\delta\); at \(1.03\,\Delta_c\) it lies at \(\delta=0\).

Below threshold, \(de/dy=0\) fixes \(\delta\):
\[
\int_0^1\frac{\sqrt{1-s^2}\,ds}{\sqrt{\eta^2+\delta^2+(1-\delta^2)s^2}}=\frac1\lambda .
\]
For \(\delta<1\), taking \(\sqrt{1-\delta^2}\) out of the denominator turns this into
\[
F\!\left(\sqrt{\frac{\eta^2+\delta^2}{1-\delta^2}}\right)=\frac{\sqrt{1-\delta^2}}{\lambda}.
\]
At strong coupling the minimum can lie at \(\delta>1\), where the weaker hop has changed sign and the linear hopping law is no longer physical. At weak coupling \(\delta\) is exponentially small, so the factors \(1-\delta^2\) can be dropped. Comparison with \(F(\eta_c)=1/\lambda\) gives
\[
\eta^2+\delta^2\simeq\eta_c^2,\qquad \delta\simeq\sqrt{\eta_c^2-\eta^2}.
\]
For \(\delta\le1\) the smallest band separation is at \(\theta=\pi/2\):
\[
E_g=2\sqrt{\Delta^2+4t^2\delta^2}=4t\sqrt{\eta^2+\delta^2}\simeq2\Delta_c .
\]
At weak coupling the total gap thus stays nearly fixed while ionicity replaces dimerization as its source, and the critical site-energy difference \(2\Delta_c\) is close to the gap that the same chain would open by dimerization if its atoms were equal. At strong coupling this fails: \(2\Delta_c\) grows in proportion to \(\lambda\), while the gap of the chain with equal atoms cannot exceed \(4t\), the band separation at \(\theta=0\). For \(\lambda=0.25\) and \(\eta=0.6\,\eta_c\), minimizing the energy gives \((\eta^2+\delta^2)/\eta_c^2=1.0014\).

## 6. Could another pattern soften first?

For a general set of \(x_n\) the perturbation is \(\alpha\sum_n x_n b_n\), where \(b_n\) is the operator that hops an electron across bond \(n\) in either direction. Second-order perturbation theory, with two spins, gives the energy change \(\tfrac12\sum_{nm}x_n(K\delta_{nm}-R_{nm})x_m\), where \(\delta_{nm}\) is the Kronecker symbol and
\[
R_{nm}=4\alpha^2\sum_{o,e}\frac{\langle o|b_n|e\rangle\langle e|b_m|o\rangle}{\varepsilon_e-\varepsilon_o}
\]
runs over occupied states \(o\) and empty states \(e\). The uniform chain is unstable once the largest eigenvalue of \(R\) exceeds \(K\). For the parameters of the next section, an 80-site ring at \(\Delta_c\) has a largest eigenvalue equal to \(K\) within one part in \(10^5\), and its eigenvector is the staggered pattern (overlap 1.000000). For these numbers dimerization is the first instability; the calculation does not establish this for every \(\lambda\).

## 7. Numbers in the regime of GeTe

In cubic GeTe, p orbitals pointing along a row of atoms form σ-bonded chains that are, on average, half filled. Rough round parameters are \(t=2\) eV, bond length \(d=0.30\) nm and \(K=200\) eV/nm². If hopping falls as the inverse square of bond length, \(\alpha=2t/d=13.33\) eV/nm. Then
\[
\kappa=\frac{200\times2^2}{13.33^2}=4.5\ \text{eV},\qquad
\lambda=\frac{4\times13.33^2}{\pi\times200\times2}=0.566,\qquad \frac1\lambda=1.767 .
\]
The root of \(F(\eta_c)=1.767\) is \(\eta_c=0.263\), so
\[
\Delta_c=2\times2\times0.2634=1.05\ \text{eV},\qquad 2\Delta_c=2.11\ \text{eV}.
\]
The weak-coupling formula gives 1.01 eV, about 5% below the full root. It is low because \(F\) lies above its logarithmic form, by 0.043 at \(\Delta=1\) eV, and a shift of that size in the exponent changes \(\Delta_c\) by about 4%.

- **\(\Delta=0.8\) eV:** \(F=2.03>1.767\), and the chain distorts with \(\delta=0.177\). The bond change is \(\delta t/\alpha=0.177\times0.15=0.027\) nm, giving bonds of 0.273 and 0.327 nm. The gap is 2.14 eV, against 1.60 eV without distortion.
- **\(\Delta=1.2\) eV:** \(F=1.65<1.767\), the curvature is \(4.5-2.546\times1.648=0.30\) eV, and the chain stays uniform.

With equal atoms the gap would be 2.18 eV. From there to threshold it changes by only 3%, although \(\lambda\) is not small.

The threshold depends strongly on stiffness. With \(t\) and \(\alpha\) held fixed, \(\Delta_c\) is 1.73 eV for \(K=150\) eV/nm², 0.42 eV for 300 and 0.17 eV for 400.

## 8. Set beside the real material

GeTe at room temperature does have short and long bonds, roughly 0.28 and 0.32 nm, so the model distortion at \(\Delta=0.8\) eV has the right order but is too large. Neither \(K\) nor \(\Delta\) is known here well enough to predict on which side of the threshold a compound lies. Replacing one element by another also changes \(t\), \(\alpha\) and \(K\), so "more ionic means less distorted" follows from the model when those are held fixed, and can fail when they change.

**Hopping law.** Of the effects sized here, the largest concerns the meaning of \(K\). An inverse-square law is curved: with \(\delta=2x/d\), hops \(t(1\mp\delta/2)^{-2}\) have the mean \(t(1+3\delta^2/4)\) to second order. A change \(dt\) of the mean hop changes the energy by \(-(4/\pi)C\,dt\), where \(C=\int_0^{\pi/2}\cos^2\theta\,(\eta^2+\cos^2\theta)^{-1/2}d\theta\). This adds \(\tfrac32C\) to \(F\) in the threshold condition. Since \(C(0)=1\), a \(K\) that already includes this term for equal atoms leaves the correction \(\tfrac32(C-1)\), which lowers \(\Delta_c\) to 0.95 eV. If \(K\) excluded the term altogether, \(\Delta_c\) would be 3.5 eV. A stiffness taken from elsewhere must therefore be checked for what it contains.

**Repulsion.** At threshold the low site holds \(1+q\) electrons with \(q=0.451\). In the Hartree approximation an on-site repulsion \(U\) reduces the effective \(\Delta\) by \(Uq/2\), so the bare value must reach \(1.054+0.226=1.28\) eV for a chosen \(U=1\) eV.

**Neighbouring chains.** Sideways π hopping of 0.5 eV in the cubic lattice lowers \(\Delta_c\) to 0.99 eV if the π hops are held fixed as the bonds change length. Under the inverse-square law they are not fixed. The two p orbitals transverse to a distorting row hop along it by π bonds that alternate by the same fraction \(\delta\), and this adds softening. With it included and \(K\) unchanged, \(\Delta_c\) rises to about 1.19 eV, or 1.21 eV if the tilt of the transverse bonds is included as well. The sign of this correction thus depends on how π hopping varies with distance.

**Temperature.** In the model chain, whose gap at threshold is 2.1 eV, thermal carriers are negligible: at 900 K they reduce \(F\) by a fraction \(5\times10^{-7}\). Real GeTe has a much smaller gap and many holes from germanium vacancies, so this estimate does not carry over to it. Motion of the atoms matters even in the model. The distortion at \(\Delta=0.8\) eV gains 4.6 meV per atom per chain, or 14 meV for three independent chain directions, while \(kT\) is 26 meV at 300 K. With the springs alone, classical equipartition gives \(K\langle x_n^2\rangle=kT\) for each bond, so the bonds vibrate by \(\sqrt{0.02585/200}=0.011\) nm rms at 300 K, about two fifths of the static change. The electrons soften the bonds, so the actual motion in the model is larger still. (The 0.008 nm in the output treats each cell as one oscillator at the optical frequency, with stiffness \(2K\), and so is too small by about \(\sqrt2\).) Nor can a single chain supply a transition temperature. A wall between its two dimerization patterns costs a finite energy, so at any nonzero temperature walls appear at a finite density and destroy long-range order. A transition needs the coupling between chains.

**Anharmonicity.** Anharmonic springs and higher terms of the hopping law were not sized. They can spoil the convexity of section 5. The onset may then be discontinuous, with a finite distortion surviving above \(\Delta_c\), while the criterion for infinitesimal dimerization still follows from the curvature at \(\delta=0\). The numerical output below gives most of the values used here with more digits.

## Table of computed values

```
INPUTS (rough, GeTe regime)
hopping t = 2.00 eV, bond length = 0.30 nm
alpha = 13.33 eV/nm, spring K = 200 eV/nm^2
kappa = 4.500 eV, lambda = 0.5659, 1/lambda = 1.7671
CUTOFF OF THE LOGARITHM: D, F, ln(4/eta)-1
D = 0.01 eV: F = 6.3778, log = 6.3778
D = 0.10 eV: F = 4.0760, log = 4.0752
D = 1.00 eV: F = 1.8156, log = 1.7726
THRESHOLD
critical eta = 0.2634
critical D = 1.0536 eV, site difference 2D = 2.1072 eV
weak-coupling estimate of critical D = 1.0055 eV
K = 150 eV/nm^2: critical D = 1.7320 eV
K = 300 eV/nm^2: critical D = 0.4197 eV
K = 400 eV/nm^2: critical D = 0.1721 eV
staggered share of softest pattern (overlap) = 1.000000
STATES
D = 0: delta = 0.2725, gap = 2.1803 eV
D = 0.8 eV: F = 2.0255, delta = 0.1772
  bond change = 0.0266 nm
  short bond = 0.2734 nm, long bond = 0.3266 nm
  gap = 2.1377 eV, undistorted gap = 1.6000 eV
  energy gain = 4.64 meV per atom per chain
D = 1.2 eV: F = 1.6479, no distortion
  curvature = 0.3037 eV
lambda = 0.25, eta = 0.6 eta_c:
  (delta^2+eta^2)/eta_c^2 = 1.00140
NEGLECTED EFFECTS
hopping curvature varies with D: critical D = 0.9495 eV
if K excluded all hopping curvature: 3.4906 eV
pi hopping 0.5 eV: critical D = 0.9942 eV
charge shift at threshold = 0.4513 electrons per site
Hartree, U = 1.0 eV: critical bare D = 1.2793 eV
thermal carriers at 900 K: F falls by fraction 4.79e-07
kT at 300 K = 25.85 meV
bare optical quantum = 18.97 meV
zero-point bond motion = 0.00487 nm rms
bond motion at 300 K = 0.00822 nm rms
```
